# Charged-defect images in piezoelectric crystals: permittivity and Madelung shift for ZnO, part 2

A defect of charge $q$, in elementary charges, sits in a periodic supercell of linear size $L$. The host is a linear piezoelectric insulator with relaxed atoms, fixed cell vectors and no free carriers. The correction $\Delta E$ removes the interaction with the periodic images and the neutralizing background. For waves $\mathbf k=k\mathbf n$, $|\mathbf n|=1$, a first derivation from field equations gave

$$\varepsilon_0k^2\varepsilon(\mathbf n)\phi=\rho,\qquad \varepsilon(\mathbf n)=\mathbf n\cdot\varepsilon^S\cdot\mathbf n+\frac{\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g}{\varepsilon_0}. \tag{1}$$

Here $\phi$ is the potential, $\rho$ the defect charge density, $\varepsilon^S$ the relative permittivity at clamped macroscopic strain, $C$ the stiffness, $e$ the piezoelectric tensor, $\Gamma_{il}=C_{ijlm}n_jn_m$ and $g_i=e_{lij}n_ln_j$. The displacement is $\mathbf u=-\Gamma^{-1}\mathbf g\,\phi$. Stress $T$ and electric displacement $D$ follow from strain $S$ and field $E$:

$$T_{ij}=C_{ijlm}S_{lm}-e_{lij}E_l,\qquad D_i=e_{ilm}S_{lm}+\varepsilon_0\varepsilon^S_{ij}E_j .$$

With $V_{\mathbf k}=4\pi/(k^2\varepsilon(\mathbf n))$, cell volume $\Omega$, reciprocal lattice vectors $\mathbf G$, directional mean $\langle\cdot\rangle$ and filter $h(s)=e^{-s}(1+s+s^2/2+s^3/6)$, the image potential per unit charge is

$$v=\frac1\Omega\sum_{\mathbf G\ne0}V_{\mathbf G}-\int\frac{d^3k}{(2\pi)^3}V_{\mathbf k}. \tag{3}$$

$$v=\lim_{\kappa\to\infty}\left[\frac{4\pi}\Omega\sum_{\mathbf G\neq0}\frac{h(G^2/\kappa^2)}{G^2\varepsilon(\mathbf G/G)}-\frac{35\,\kappa}{16\sqrt\pi}\left\langle\frac1\varepsilon\right\rangle\right]. \tag{4}$$

$$\Delta E=-\tfrac12Kq^2v . \tag{5}$$

Here $K=1.440$ eV nm. A second derivation minimizes the energy at fixed charge. For electric displacement amplitude $d$ along $\mathbf n$, strain amplitude $\tfrac12(n_ib_j+n_jb_i)$ and $\varepsilon_n=\mathbf n\cdot\varepsilon^S\cdot\mathbf n$,

$$w(\mathbf b)=\tfrac12\mathbf b\cdot\Gamma\cdot\mathbf b+\frac{(d-\mathbf g\cdot\mathbf b)^2}{2\varepsilon_0\varepsilon_n}. \tag{6}$$

$$w_{\min}=\tfrac12(\mathbf g\cdot\Gamma^{-1}\cdot\mathbf g+\varepsilon_0\varepsilon_n)E^2=\frac{d^2}{2\varepsilon_0\varepsilon(\mathbf n)} . \tag{7}$$

The example is wurtzite ZnO with charge $+2$ in a $5\times5\times3$ cell: lattice constants 0.325 and $c=0.52$ nm, $\Omega=3.5675$ nm³; $C_{11},C_{12},C_{13},C_{33},C_{44}=210,120,105,210,42$ GPa; $e_{31},e_{33},e_{15}=-0.6,1.3,-0.5$ C/m²; clamped permittivities 8.3 across and 8.8 along the hexagonal axis. There the added term in (1) is a cubic divided by a quadratic in $\cos^2\theta$, with $\theta$ the angle to that axis. A zincblende check uses that structure's single piezoelectric constant $e_{14}$.

### Two bounds

The minimum form yields bounds on both sides. The lower one repeats the finding that the added term in (1) cannot be negative; the upper one is new. The trial choice $\mathbf b=0$ gives the energy $d^2/(2\varepsilon_0\varepsilon_n)$, which cannot lie below the minimum (7). Hence $\varepsilon(\mathbf n)\ge\mathbf n\cdot\varepsilon^S\cdot\mathbf n$.

For the other side, let all six strain components vary freely, even where no displacement wave could produce them. The algebra is that from (6) to (7), with $\Gamma$ replaced by $C$ and $\mathbf g$ by the strain-space vector $\mathbf n\cdot e$. The result is the permittivity at zero stress,

$$\varepsilon^T=\varepsilon^S+\frac{e\,C^{-1}e^{\mathsf T}}{\varepsilon_0}.$$

More freedom cannot raise a minimum, so

$$\mathbf n\cdot\varepsilon^S\cdot\mathbf n\le\varepsilon(\mathbf n)\le\mathbf n\cdot\varepsilon^T\cdot\mathbf n . \tag{8}$$

Along the ZnO axis the three values are 8.8, 9.709 and 11.278. A wave along the axis can stretch the crystal along the axis but cannot contract it sideways, and so it misses much of the free response. In the basal plane, $\varepsilon(\mathbf n)$ and the stress-free value are both 8.972. There the field calls for a pure shear, which the wave can supply.

The bounds hold direction by direction. They do not by themselves order the Madelung potentials, which are differences of a sum and an integral. In the $5\times5\times3$ cell the order does carry over, with corrections of 0.637, 0.597 and 0.556 eV.

### The potential of one charge in real space

Since (7) is quadratic in the charge, the energy of any arrangement is a sum over pairs. In units of $K$, two unit charges a distance $\mathbf R$ apart interact through

$$V(\mathbf R)=\int\frac{d^3k}{(2\pi)^3}\frac{4\pi\,e^{i\mathbf k\cdot\mathbf R}}{k^2\varepsilon(\mathbf n)} .$$

The factor $k^2$ in $d^3k$ cancels the one below. As $\varepsilon(-\mathbf n)=\varepsilon(\mathbf n)$, the exponential may be replaced by a cosine:

$$V(\mathbf R)=\frac1{2\pi^2}\oint\frac{d\mathbf n}{\varepsilon(\mathbf n)}\int_0^\infty\cos(k\,\mathbf n\cdot\mathbf R)\,dk .$$

The inner integral is $\pi\delta(\mathbf n\cdot\mathbf R)$. Let $t$ be the cosine of the angle between $\mathbf n$ and $\mathbf R$, and $\psi$ the azimuth about $\mathbf R$. Then $d\mathbf n=dt\,d\psi$ and $\delta(Rt)=\delta(t)/R$, so that

$$V(\mathbf R)=\frac{A(\hat{\mathbf R})}R,\qquad A(\hat{\mathbf R})=\frac1{2\pi}\int_0^{2\pi}\frac{d\psi}{\varepsilon(\mathbf n_\psi)} . \tag{9}$$

The vectors $\mathbf n_\psi$ run around the great circle perpendicular to $\mathbf R$. Two charges on the hexagonal axis are thus screened by the basal permittivity 8.972, and not by the axial value 9.709.

An ordinary tensor $\varepsilon$ provides a check of (9). On the great circle it acts as a $2\times2$ form with principal values $m_1,m_2$. With $\tau=\tan\psi$,

$$\frac1{2\pi}\int_0^{2\pi}\frac{d\psi}{m_1\cos^2\psi+m_2\sin^2\psi}=\frac2\pi\int_0^\infty\frac{d\tau}{m_1+m_2\tau^2}=\frac1{\sqrt{m_1m_2}} .$$

The product $m_1m_2$ is the cofactor of $\varepsilon$ belonging to $\hat{\mathbf R}$, namely $\det\varepsilon\;\hat{\mathbf R}\cdot\varepsilon^{-1}\cdot\hat{\mathbf R}$. This gives the familiar potential $1/\sqrt{\det\varepsilon\;\mathbf R\cdot\varepsilon^{-1}\cdot\mathbf R}$.

### Images and background

The potential at the defect is the sum of (9) over lattice vectors $\mathbf R\neq0$, less that of the uniform background. Each part diverges, so both are cut off smoothly by $h(r^2/\lambda^2)$ centred on the defect, with $\lambda\to\infty$ at the end. For the background,

$$\int V h\,d^3r=4\pi\langle A\rangle\int_0^\infty r\,h(r^2/\lambda^2)\,dr=8\pi\lambda^2\left\langle\frac1\varepsilon\right\rangle .$$

With $r\,dr=\tfrac12\lambda^2ds$, each of the four terms of $h$ gives $\tfrac12\lambda^2$. Averaging over all great circles covers the sphere evenly, hence $\langle A\rangle=\langle1/\varepsilon\rangle$. The result is

$$v=\lim_{\lambda\to\infty}\left[\sum_{\mathbf R\ne0}\frac{A(\hat{\mathbf R})}R\,h\!\left(\frac{R^2}{\lambda^2}\right)-\frac{8\pi\lambda^2}\Omega\left\langle\frac1\varepsilon\right\rangle\right]. \tag{10}$$

It remains to see that (10) has the same zero of potential as the reciprocal sum. Apply Poisson's formula to $V(\mathbf r)h$. The background is the $\mathbf G=0$ term, and removing it leaves the waves $\mathbf G\neq0$, whose mean is zero. The omitted term $\mathbf R=0$ is the self-potential $\int d^3k\,V_{\mathbf k}/(2\pi)^3$, since $h(0)=1$. Each remaining coefficient is $V_{\mathbf k}$ smeared around $\mathbf G$ over a width $1/\lambda$. Because $h$ departs from 1 first at order $r^8/\lambda^8$, the smearing changes $V_{\mathbf G}$ at relative order $(\lambda G)^{-8}$ once $\lambda G$ is large. The limit is therefore (3), and with zero mean potential the energy is again $\tfrac12Kq^2v$.

For the $5\times5\times3$ cell, (4) and (10) both give $v=-0.207386$ nm⁻¹. Raising the cutoff in (4) from $24/L$ to $36/L$, with $L=\Omega^{1/3}$, moves the correction by $7\times10^{-8}$ eV.

### What each derivation assumes

The first derivation uses local balance of force and charge. It needs linear laws and an invertible $\Gamma$; energy enters at the end, through reversible charging. The second assumes from the start that an energy exists, which is the reason why the same tensor $e$ stands in both constitutive laws of either derivation, and that the crystal is stable, so that relaxation finds a minimum. In return it delivers the upper bound in (8) and shows that the elastic energy is already counted.

They also place the continuum assumption differently. In the reciprocal sum, the long-wavelength response is used at the shortest $\mathbf G$. In the real-space sum, the far potential $A/R$ is used at the nearest image, about 1.6 nm away here.

Fixed cell vectors, relaxed atoms and the absence of carriers are common to both. Relaxing the cell vectors as well lets the elastic dipole strain the whole cell, which changes the energy at order $1/\Omega$ and leaves the $1/L$ term alone.

### ZnO: the size of the change and the reach of an ellipsoid

For charge $+2$ in the $5\times5\times3$ cell, with the cell held fixed and the permittivity varied:

| permittivity | correction (eV) |
|---|---|
| clamped tensor | 0.637 |
| full $\varepsilon(\mathbf n)$ | 0.597 |
| stress-free tensor | 0.556 |
| best-fit ellipsoid | 0.590 |
| ellipsoid matched on the axes | 0.585 |

Piezoelectric screening changes the correction by $-40$ meV ($-0.0015$ hartree), or $-6$ % of the clamped value. The best-fit ellipsoid, a least-squares fit over the sphere with values 8.527 and 10.469, misses $\varepsilon(\mathbf n)$ by up to 0.76, yet its energy is off by just 8 meV. In a compact cell the mean of $1/\varepsilon$ over directions dominates, and the fit reproduces that part to about 0.6 meV; the rest of the error comes from the dependence on direction. Since $v$ is linear in $1/\varepsilon$, it can be split by Legendre order: the mean over directions supplies 590 meV of the 597, and orders 2, 4 and 6 supply 1.3, 4.5 and $-2.8$ meV. Higher orders still add about 4 meV, so the series should not be cut at order 6 if millielectronvolts matter.

Flat and long cells are less forgiving:

| cell | clamped | full | best-fit ellipsoid |
|---|---|---|---|
| $7\times7\times2$ | 0.465 | 0.459 | 0.405 |
| $3\times3\times6$ | 0.157 | 0.149 | 0.225 |

The entries are in eV. The fitted ellipsoid is now wrong by $-53$ and $+77$ meV, far more than the clamped tensor. In the flat cell, the nearest images are two neighbours on the axis, 1.04 nm away. By (9) they are screened by the basal permittivity, 8.527 in the fit and 8.972 in the full function. Their terms alone change the correction by

$$-\tfrac12(1.440)(4)\,\frac2{1.04}\left(\frac1{8.527}-\frac1{8.972}\right)=-0.032\ \text{eV}.$$

The clamped value 8.3 would give $-0.050$ eV by the same estimate, yet its total error is $+0.007$ eV. The other images and the background offset the neighbours, so its closeness in this cell is a cancellation. The nearest images therefore show how large single terms are, but they do not by themselves explain the total error of either tensor.

Several neglected effects, and the uncertainty of the constants, are of the same order as the ellipsoid's 8 meV error in the compact cell. An elastic dipole with an assumed relaxation volume $V_r=0.01$ nm³ has an energy scale $BV_r^2/(2\Omega)=13$ meV, where $B=143$ GPa is the bulk modulus that follows from the constants. Spreading the charge over an rms radius of 0.10 nm changes the correction by $-4$ meV. In a simple chain of atomic bilayers, the stiffness at the shortest $\mathbf G$ is 9 % below its continuum value; this does not carry over to the correction in proportion, because the correction is a sum less an integral. Enlarging the added term in (1) by the matching long-wave factor $1+(kc/4)^2/3$ in every direction, with $c$ the lattice constant along the axis, changes the correction by only about 0.3 meV in this cell; in the $7\times7\times2$ and $3\times3\times6$ cells the same factor gives $+4.7$ and $-4.0$ meV. Raising all piezoelectric constants by 10 % shifts the correction by $-7$ meV. For the constants used here, the compact-cell result is thus 0.60 eV, with a piezoelectric part of about $-0.04$ eV. Smaller constants reduce that part noticeably: $e_{31},e_{33},e_{15}=-0.51,0.89,-0.45$ C/m², with everything else unchanged, give 0.611 eV and a piezoelectric part of $-0.026$ eV.

Linearity is also an assumption. Halfway to the next image along the axis, at 0.78 nm, one charge produces a field $E$ of 5.3 MV/cm. The great-circle average of (9), applied to $\mathbf u=-\Gamma^{-1}\mathbf g\,\phi$, gives a strain along the axis of $e_{15}E_z/C_{44}$, which is $-0.6$ % on the $+c$ side of the charge and $+0.6$ % on the $-c$ side. The scale $e_{33}E/C_{33}=0.3$ % listed in the output belongs to a wave along the axis and is too small for this point. Closer to the defect, field and strain grow as $1/r^2$, and there the linear continuum fails. That region is much the same in the cell and in the isolated crystal, so its effect on the difference is expected at higher order in $1/L$; this has not been computed here.

The constants are of the size typical for ZnO at room temperature, but they are rounded. To correct a particular supercell calculation, the tensors should come from the same level of theory, since that calculation's own response screens its images. Conducting ZnO breaks the assumption of no free carriers. At $10^{17}$ cm⁻³ and 300 K, the Debye length for nondegenerate carriers is about 11 nm. This does not alter the correction of a carrier-free supercell, but it does alter the isolated defect to which the correction leads. In linear screening, the potential $(e^{-r/\lambda_D}-1)/(\varepsilon r)$ that the carriers add tends to $-1/(\varepsilon\lambda_D)$ at the charge. With $\varepsilon\approx9$ and $\lambda_D=11.4$ nm, the energy falls by $\tfrac12(1.440)(4)/(9\times11.4)\approx0.03$ eV, comparable to the piezoelectric change itself. This is only a rough scale: within about 7 nm of the charge, the potential energy of an electron exceeds the thermal energy, so linear screening fails there, and the defect may bind carriers. The numerical output below lists the remaining angles and values.

## Values computed for the example and the checks

```
ZnO, rough rounded constants
C11 C12 C13 C33 C44 = 210 120 105 210 42 GPa
e31 e33 e15 = -0.6 1.3 -0.5 C/m^2
clamped eps perp, par = 8.3 8.8
stress-free eps perp, par = 8.972 11.278
best-fit ellipsoid perp, par = 8.527 10.469
angle to c (deg): added term, full eps, best-fit ellipsoid
   0: 0.909 9.709 10.469
  15: 1.382 10.148 10.338
  30: 1.688 10.363 9.983
  45: 0.977 9.527 9.498
  60: 0.185 8.610 9.012
  75: 0.305 8.639 8.657
  90: 0.672 8.972 8.527
largest miss of best-fit ellipsoid in eps = 0.760
division remainder / largest numerator coeff. = 0.934
largest error, closed form vs relaxation = 2.5e-14
zincblende test C11 C12 C44 = 100 60 50 GPa
zincblende test e14 = 0.5 C/m^2, eps = 10
  added term [100] [110] [111] = 0.0000 0.5647 0.2689
lattice a, c = 0.325 0.52 nm; charge = +2
5x5x3 cell: 300 atoms, volume = 3.5675 nm^3
v clamped, full = -0.221210 -0.207386 1/nm
v full, real-space sum = -0.207386 1/nm
correction to the cell energy, 5x5x3 (eV)
  clamped tensor: 0.63707
  full eps(n): 0.59726
  stress-free tensor: 0.55564
  best-fit ellipsoid: 0.58962
  axis-matched ellipsoid: 0.58534
piezoelectric change = -39.81 meV = -0.001463 Ha
relative change = -6.25 %
shift on raising cutoff 24/L to 36/L = -6.7e-08 eV
Legendre parts l=0,2,4,6 (meV) = 590.34 1.31 4.54 -2.81
other cells: clamped, full, best-fit ellipsoid (eV)
  7x7x2: 0.46506 0.45853 0.40506
  3x3x6: 0.15744 0.14851 0.22549
sizes of neglected effects, 5x5x3
  all e_ij up 10 %: -6.97 meV
  charge of rms radius 0.104 nm: -4.47 meV
  elastic dipole, 0.01 nm^3 assumed: 12.5 meV
  elastic softening at shortest G: 8.8 %
  field of one charge at 0.78 nm on c: 5.28 MV/cm
  strain scale e33*E/C33 there: 0.33 %
  Debye length, 1e17 cm^-3, 300 K: 11.4 nm
```
